**Three-site Dzyaloshinskii–Moriya interaction from d-resonant spin–orbit scattering (Fert–Levy)**

**Statement**

Two local spins S1 and S2 sit in a free-electron metal at distances R1 and R2 from a nonmagnetic impurity and at distance R12 from each other. The unit vectors u1 and u2 point from the impurity to the spins. The impurity has a narrow d resonance that holds Zd electrons and carries a spin–orbit coupling λ. To first order in λ and in each of the two exchange couplings, the antisymmetric energy at zero temperature is

E = −V sin[kF(R1 + R2 + R12) + πZd/10] (u1·u2) (u1×u2)·(S1×S2) / (R1 R2 R12),

V = (135π/32) λ Γ² sin(πZd/10) / (EF² kF³).

Here kF and EF are the Fermi wavenumber and energy, and Γ is the exchange energy defined below. The form E = D·(S1×S2) defines the Dzyaloshinskii–Moriya vector D.

**Premises and conventions**

1. The conduction electrons are free, with energy ε = ħ²k²/2m and one electron per lattice site. The volume per site is then v = 3π²/kF³.

2. S1 and S2 are dimensionless classical vectors. Electron spin s = σ/2 and orbital momentum l are also in units of ħ. Exchange is a contact term, Vi = −J δ(r − Ri) s·Si, with J = Γv.

3. The impurity, at the origin, has five d orbitals |dm⟩ per spin direction, with bare energy ε0, orthogonal to the free-electron states. They hybridise with those states through Σm |χm⟩⟨dm| + h.c. The function χm(r) = w(r) Y2m(r/r) has real w and vanishes beyond a radius smaller than R1 and R2.

4. Spin–orbit coupling acts in the d shell as Vso = λ l·s.

5. The energy E is the change of the grand potential at zero temperature and fixed EF, taken as the coefficient of one factor each of V1, V2 and Vso.

6. Two limits are taken in order. First the resonance width Δ goes to zero at fixed (ε_d − EF)/Δ, where ε_d is the resonance energy. Then kF times each distance becomes large at fixed shape of the triangle. With L = R1 + R2 + R12 and vF = ħkF/m, the corresponding regime is λ ≪ Δ ≪ ħvF/L and kFR1, kFR2, kFR12 ≫ 1.

**Proof**

*Step 1. The third-order energy.* Let N(E) be the number of states below energy E. Integration by parts of ∫(E − EF)(dN/dE)dE gives the grand potential −∫N(E)dE, taken up to EF. Let G be the retarded Green function with hybridisation but without the perturbation W = V1 + V2 + Vso. The density of states is −(1/π) Im Tr of the full Green function, and that trace is the energy derivative of ln det(E − H). Since det(E − H) acquires the factor det(1 − GW), the change of N is

δN = −(1/π) Im ln det(1 − GW) = (1/π) Im Σn (1/n) Tr(GW)ⁿ.

At n = 3 there are six orderings of the three different perturbations. Cyclic invariance of the trace groups them into two sets of three, and the factor 1/3 cancels the three. Hence

E = −(1/π) Im ∫ dE (T12 + T21), up to EF,

T12 = Tr[Vso G V1 G V2 G],

and T21 follows by exchanging V1 and V2.

*Step 2. Free propagation.* The retarded free-electron function is

G0(r, r′) = −(m/2πħ²) exp(ik|r − r′|)/|r − r′|.

The partial-wave expansion of the spherical wave turns this into

G0(r, r′) = −(2imk/ħ²) Σlm jl(kr<) hl(kr>) Ylm(r/r) Ylm*(r′/r′),

where r< and r> are the smaller and larger of the two radii, and hl = jl + i yl is the outgoing spherical Hankel function.

*Step 3. The resonance.* Elimination of the free-electron states gives each d orbital the Green function Gd = 1/(E − ε0 − Σ), with Σ = ⟨χm|G0|χm⟩. By spherical symmetry, Σ is the same for all m. Define M(k) = ∫ r² j2(kr) w(r) dr. The imaginary part of −i j2(kr<) h2(kr>) is −j2(kr<) j2(kr>), so

Im Σ = −Δ, with Δ = 2mkM²/ħ².

With ε_d = ε0 + Re Σ, this reads Gd = 1/(E − ε_d + iΔ). Define the phase shift δ between 0 and π by cot δ = (ε_d − E)/Δ. Then

Δ Gd = −1/(cot δ − i) = −e^{iδ} sin δ.

In the narrow limit ε_d and Δ are constant across the resonance. The occupation of one spin-orbital is the integral of the Lorentzian −(1/π) Im Gd up to EF, which equals δ(EF)/π. There are ten spin-orbitals, so δF ≡ δ(EF) = πZd/10.

*Step 4. Propagation between the spins and the d shell.* The Dyson equation for the hybridisation gives G(r, dm) = Gd ∫G0(r, r′)χm(r′)d³r′. Outside the range of w the expansion of Step 2 yields

G(R2, dm) = −(2imk/ħ²) M h2(kR2) Y2m(u2) Gd,

G(dm′, R1) = −(2imk/ħ²) M h2(kR1) Y2m′*(u1) Gd.

The product of the two prefactors is (−2imk/ħ²)²M² = −(2mk/ħ²)Δ. The strength of the hybridisation therefore enters through Δ.

The return path between the two spins has a direct part, G0(R1, R2), and a part that passes through the resonance again. By the same formulas and the addition theorem, the second part divided by the first has, at large kR1 and kR2, the modulus

5 |P2(u1·u2)| |ΔGd| R12/(kR1R2).

Since |ΔGd| = sin δ ≤ 1, this ratio tends to zero as the triangle grows at fixed shape. The direct part is kept.

*Step 5. The spin trace.* The Pauli matrices obey Tr(σa σb σc) = 2i ε_abc. With s = σ/2,

Tr[s (s·S1)(s·S2)] = (i/4) S1×S2.

The reversed order gives the opposite sign. This is where the antisymmetric spin product arises.

*Step 6. The orbital sum.* Let l act on functions of u2 as −i u2×∇. The addition theorem gives Σm Y2m(u2)Y2m*(u1) = (5/4π)P2(u1·u2). Therefore

Σmm′ Y2m(u2) ⟨m|l|m′⟩ Y2m′*(u1) = (5/4π) (−i u2×∇) P2(u1·u2).

The gradient of P2(u1·u2) along u2 is 3(u1·u2)u1, and u2×u1 = −u1×u2. The sum is thus

(15i/4π) (u1·u2) (u1×u2).

*Step 7. Assembly.* Write

C = (u1·u2)(u1×u2)·(S1×S2).

The two exchange vertices contribute J². The spin and orbital factors multiply to (i/4)(15i/4π)C = −15C/16π. With the propagators of Steps 2 and 4,

T12 = λJ² (−15C/16π) [−(2mk/ħ²) Δ h2(kR1) h2(kR2) Gd²] [−(m/2πħ²) e^{ikR12}/R12].

Exchange of the labels 1 and 2 reverses both cross products and leaves C unchanged, so T21 = T12. Their sum is

T12 + T21 = −(15λJ²m²k/8π²ħ⁴) C Δ Gd² h2(kR1) h2(kR2) e^{ikR12}/R12.

*Step 8. The energy integral.* Set E = EF + Δx, with Δ now the width at EF. Then

Δ Gd² dE → dx/(x − cot δF + i)².

The remaining factors form a function of energy that is continuous at EF. It is also bounded at the band bottom: kM is proportional to k³ for small k, which cancels the growth of each Hankel function. Below the band bottom the traces are real and contribute nothing.

The part of the integral with |x| > K is bounded by a constant times 1/K, for large K. Inside |x| < K the energy tends to EF as Δ → 0, so the smooth factors take their values there. In particular, the phase kL changes across the width by about ΔL/ħvF, which tends to zero. Letting K grow afterwards leaves

∫ dx/(x − cot δF + i)² = 1/(cot δF − i) = e^{iδF} sin δF, with x from −∞ to 0.

Two resonant propagators thus leave one phase δF and one factor sin δF. The energy of the direct return path is

E = (15λJ²m²kF/8π³ħ⁴) (C/R12) sin δF Im[e^{iδF} h2(kFR1) h2(kFR2) e^{ikFR12}].

*Step 9. Large distances.* The Hankel function is

h2(z) = (i e^{iz}/z)(1 + 3i/z − 3/z²).

For large arguments the product of the two Hankel functions becomes −exp[ikF(R1 + R2)]/(kF²R1R2). Hence

E = −(15λJ²m²/8π³ħ⁴kF) sin δF sin(kFL + δF) C/(R1R2R12).

*Step 10. The prefactor.* The Fermi energy gives m²/ħ⁴ = kF⁴/(4EF²), and premises 1 and 2 give J = 3π²Γ/kF³. Substitution yields

15λJ²m²/(8π³ħ⁴kF) = (135π/32) λΓ²/(EF²kF³).

With δF = πZd/10, this is the stated result. ∎

**Consequences**

The vector D is perpendicular to the plane of the three sites. It vanishes when the sites are collinear, because u1×u2 = 0, and when the angle at the impurity is a right angle, because u1·u2 = 0. The angular factor |(u1·u2)(u1×u2)| in the magnitude of D equals ½|sin 2θ|, where θ is the angle between u1 and u2.

Relabelling the two sites changes the sign of D and of S1×S2 together, so E is unchanged. Interchanging the two spin vectors on fixed sites reverses E. An empty shell, Zd = 0, and a full shell, Zd = 10, both give V = 0.

**Numerical illustration: a model of CuMn doped with Pt**

Two Mn spins and one Pt impurity form an equilateral triangle of side 1.97 nm in a free-electron model of the Cu host. The assumed parameters are kF = 13.6 nm⁻¹, Γ = 0.5 eV, Zd = 9, λ = 1 meV and spin length 2. The electron mass is the free one. The small λ is chosen to suit the ordered limits, and the results belong to this model.

The Fermi energy is EF = 7.05 eV. The path length is L = 5.91 nm, which gives ħvF/L = 175 meV. This exceeds λ by more than a factor of one hundred, so a resonance width can lie ten times above λ and still more than ten times below ħvF/L. Each distance has kFR = 26.8.

The phase shift is δF = 2.83 rad, with sin δF = 0.309. The strength is

V = 8.20 × 10⁻⁹ eV nm³.

The sine of the full phase kFL + δF is 0.999. For the equilateral triangle u1·u2 = 1/2 and |u1×u2| = √3/2. The component of D along u1×u2 is therefore

D = −V sin(kFL + δF) (√3/4)/R³ = −4.64 × 10⁻¹⁰ eV.

Let the two spins lie in the plane of the triangle at right angles to each other, with S1×S2 parallel to u1×u2. Then

E = −1.85 × 10⁻⁹ eV.

The full Hankel functions in the last formula of Step 8 give −1.84 × 10⁻⁹ eV, which agrees with this value within two percent.

Interchanging the two spin vectors changes the sign of E. The negative value means that this interaction favours S1×S2 parallel to u1×u2, and the two senses of rotation differ in energy by 3.71 × 10⁻⁹ eV.